# Logarithmic width of an anisotropic Edwards-Wilkinson surface: test program

```python
"""
Stationary width of the anisotropic Edwards-Wilkinson surface
    dh/dt = n1 h_xx + n2 h_yy + noise,  <noise noise> = 2 D delta delta
on a periodic square of N x N cells (cell side a, L = N a).
Result under test, for large N and r = n1/n2:
    W^2 = D / (2 pi sqrt(n1 n2)) * (ln N + C(r)),
W^2 = mean square height about the spatial mean, C(r) = lattice constant term.
In equilibrium n_i = M sigma_i and D = M kB T (M mobility, sigma_i stiffness).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import null_space, solve_continuous_lyapunov


def lattice_k2(N):
    """Dimensionless eigenvalues of minus the 1D second difference."""
    return 2 - 2 * np.cos(2 * np.pi * np.arange(N) / N)


def width_sum(N, n1, n2, D):
    """Squared width by explicit summation over all nonzero modes."""
    q = lattice_k2(N)
    rate = n1 * q[:, None] + n2 * q[None, :]
    rate[0, 0] = np.inf
    return D * np.sum(1 / rate) / N**2


def log_slope(n1, n2, D):
    return D / (2 * np.pi * np.sqrt(n1 * n2))


def constant_parts(r):
    """The four parts of C(r)."""
    m = np.arange(1, 61)
    e = np.exp(-2 * np.pi * np.sqrt(r) * m)
    return (np.euler_gamma + np.log(2 / np.pi), -0.5 * np.log(1 + r),
            np.pi * np.sqrt(r) / 6, 2 * np.sum(e / (m * (1 - e))))


def width_formula(N, n1, n2, D):
    return log_slope(n1, n2, D) * (np.log(N) + sum(constant_parts(n1 / n2)))


def slowest_rate(N, a, stiff_weak, M, S):
    """Decay rate of the longest wave along the weaker direction."""
    k2 = lattice_k2(N)[1] / a**2
    return (M + S * k2) * stiff_weak * k2


# ---- Test: direct stochastic simulation fixes the noise convention ----
rng = np.random.default_rng(7)
n1_t, n2_t, D_t, N_t, dt = 2.0, 0.5, 1.0, 8, 0.01
h = np.zeros((1000, N_t, N_t))
for _ in range(1500):
    lap1 = np.roll(h, 1, 1) + np.roll(h, -1, 1) - 2 * h
    lap2 = np.roll(h, 1, 2) + np.roll(h, -1, 2) - 2 * h
    h = (h + dt * (n1_t * lap1 + n2_t * lap2)
         + np.sqrt(2 * D_t * dt) * rng.standard_normal(h.shape))
h -= h.mean(axis=(1, 2), keepdims=True)
w2_sim = np.mean(h**2)
w2_modes = width_sum(N_t, n1_t, n2_t, D_t)
# sampling error is about 1 percent, time-step bias about 1 percent
assert abs(w2_sim / w2_modes - 1) < 0.08
# Gaussian damping of a periodic pinning potential
wave = 1.5
cos_sim = np.mean(np.cos(wave * h))
cos_gauss = np.exp(-wave**2 * w2_modes / 2)
assert abs(cos_sim - cos_gauss) < 0.03

# ---- Test: real-space covariance, without and with surface diffusion ----
one = np.eye(N_t)
second = 2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0)
Kx, Ky = np.kron(second, one), np.kron(one, second)
Q = null_space(np.ones((1, N_t**2)))          # zero-mean height patterns
K = Q.T @ (n1_t * Kx + n2_t * Ky) @ Q
w2_lyap = []
for S_t in (0.0, 5.0):
    mob = Q.T @ (np.eye(N_t**2) + S_t * (Kx + Ky)) @ Q
    cov = solve_continuous_lyapunov(-mob @ K, -2 * D_t * mob)
    w2_lyap.append(np.trace(cov) / N_t**2)
    assert abs(w2_lyap[-1] / w2_modes - 1) < 1e-9
    slow = np.min(np.linalg.eigvals(mob @ K).real)
    assert abs(slow / slowest_rate(N_t, 1.0, n2_t, 1.0, S_t) - 1) < 1e-8

# ---- Test: closed form of the inner sum and of the zero row ----
for n1, n2 in ((2.0, 0.5), (0.3, 1.7)):
    N = 30
    q = lattice_k2(N)
    for m in range(1, N):
        explicit = np.mean(1 / (n1 * q[m] + n2 * q))
        kappa = np.arccosh(1 + n1 * q[m] / (2 * n2))
        closed = 1 / (np.tanh(N * kappa / 2) * 2 * n2 * np.sinh(kappa))
        assert abs(explicit / closed - 1) < 1e-10
        s = np.sin(np.pi * m / N)
        root = 4 * np.sqrt(n1 * n2) * s * np.sqrt(1 + n1 / n2 * s**2)
        assert abs(2 * n2 * np.sinh(kappa) / root - 1) < 1e-10
    zero_row = np.sum(1 / (n2 * q[1:])) / N**2
    assert abs(zero_row / ((1 - 1 / N**2) / (12 * n2)) - 1) < 1e-10

# ---- Test: cosecant sum and finite remainder integral ----
N = 2000
csc_sum = np.mean(np.r_[0, 1 / np.sin(np.pi * np.arange(1, N) / N)])
csc_law = 2 / np.pi * (np.log(2 * N / np.pi) + np.euler_gamma)
assert abs(csc_sum - csc_law) < 1e-5
for r in (0.25, 1.0, 4.0, 20.0):
    def remainder(t, r=r):
        s = np.sin(t)
        root = np.sqrt(1 + r * s * s)
        return -r * s / (root * (1 + root))   # difference without cancellation
    assert abs(quad(remainder, 0, np.pi)[0] + np.log(1 + r)) < 1e-8

# ---- Test: full law, its slope, and independence of the cutoff ----


def width_circle(N, n1, n2, D):
    """Continuum modes inside the sharp circle |k| < pi/a."""
    m = np.arange(-(N // 2), N // 2 + 1)
    mx, my = np.meshgrid(m, m, indexing="ij")
    m2 = mx**2 + my**2
    keep = (m2 > 0) & (m2 < (N / 2)**2)
    rate = n1 * mx[keep]**2 + n2 * my[keep]**2
    return D * np.sum(1 / rate) / (4 * np.pi**2)


for n1, n2 in ((1.0, 1.0), (4.0, 1.0), (0.2, 3.0), (8.0, 0.5)):
    slope = log_slope(n1, n2, 1.0)
    big, small = width_sum(1024, n1, n2, 1.0), width_sum(512, n1, n2, 1.0)
    assert abs(small - width_formula(512, n1, n2, 1.0)) / slope < 2e-4
    assert abs((big - small) / np.log(2) / slope - 1) < 1e-3
    circ = width_circle(1024, n1, n2, 1.0) - width_circle(512, n1, n2, 1.0)
    assert abs(circ / np.log(2) / slope - 1) < 0.01

# ---- Worked example: hot Ag(110), rough typical values ----
T = 900.0                       # K
sig1, sig2 = 8.0, 2.0           # eV/nm^2, chosen effective stiffnesses
a = 1.0                         # nm, cell side
a0 = 0.41                       # nm, rough lattice constant
p_torr = 1e-7                   # Torr, rough vapour pressure
Ds_cm2 = 1e-6                   # cm^2/s, rough mass-transfer diffusivity
V_pin = 0.05                    # eV/nm^2, chosen pinning amplitude
kT = sc.k * T / sc.e
d = a0 / (2 * np.sqrt(2))       # layer spacing of (110)
omega = a0**3 / 4               # atomic volume
site_density = np.sqrt(2) / a0**2
mass = 108 * sc.atomic_mass
flux = p_torr * sc.torr / np.sqrt(2 * np.pi * mass * sc.k * T) * 1e-18
M = omega**2 * flux / kT
S = Ds_cm2 * 1e14 * site_density * omega**2 / kT
n1, n2, D = M * sig1, M * sig2, M * kT
slope = log_slope(n1, n2, D)
wrong = D / (np.pi * (n1 + n2))
parts = constant_parts(n1 / n2)
sizes = (10, 100, 1000)
w2 = {N: width_sum(N, n1, n2, D) for N in sizes}
measured = (w2[1000] - w2[100]) / np.log(10)
assert abs(measured / slope - 1) < 1e-3
assert abs(measured / wrong - 1) > 0.1        # arithmetic mean must fail

x_pin = np.pi * kT / (np.sqrt(sig1 * sig2) * d**2)
T_rough = 2 * np.sqrt(sig1 * sig2) * d**2 / np.pi * sc.e / sc.k
pin = {N: V_pin * (N * a)**2 * np.exp(-2 * np.pi**2 * w2[N] / d**2) / kT
       for N in sizes}
assert x_pin > 2 and T > T_rough
assert abs(np.log10(pin[1000] / pin[100]) - (2 - x_pin)) < 0.01

q = lattice_k2(100)
rate = sig1 * q[:, None] + sig2 * q[None, :]
rate[0, 0] = np.inf
slope2_x = kT / a**2 * np.mean(q[:, None] / rate)
slope2_y = kT / a**2 * np.mean(q[None, :] / rate)
t_vapour = 1 / slowest_rate(100, a, sig2, M, 0.0)
t_both = 1 / slowest_rate(100, a, sig2, M, S)
cross_mm = 2 * np.pi * np.sqrt(S / M) * 1e-6

print("TEST CASE n1=2, n2=0.5, D=1, N=8 (dimensionless)")
print(f"W^2 from mode sum            {w2_modes:.5f}")
print(f"W^2 from simulation          {w2_sim:.3f}")
print(f"W^2 Lyapunov, no diffusion   {w2_lyap[0]:.5f}")
print(f"W^2 Lyapunov, with diffusion {w2_lyap[1]:.5f}")
print(f"mean cos(1.5 h): simulation {cos_sim:.3f}, Gauss {cos_gauss:.3f}")
print("EXAMPLE: hot Ag(110), inputs")
print(f"temperature                  {T:.0f} K")
print(f"stiffness sigma1, sigma2     {sig1:.1f}, {sig2:.1f} eV/nm^2")
print(f"cell side a                  {a:.1f} nm")
print(f"lattice constant (rough)     {a0:.2f} nm")
print(f"vapour pressure (rough)      {p_torr:.0e} Torr")
print(f"surface diffusivity (rough)  {Ds_cm2:.0e} cm^2/s")
print(f"pinning amplitude (chosen)   {V_pin:.2f} eV/nm^2")
print("EXAMPLE: intermediate values")
print(f"kB T                         {kT:.5f} eV")
print(f"layer spacing d              {d:.4f} nm")
print(f"atomic volume                {omega:.5f} nm^3")
print(f"surface site density         {site_density:.3f} nm^-2")
print(f"vapour flux                  {flux:.4f} nm^-2 s^-1")
print(f"mobility M                   {M:.3e} nm^4/(eV s)")
print(f"diffusion mobility S         {S:.3e} nm^6/(eV s)")
print(f"n1, n2                       {n1:.3e}, {n2:.3e} nm^2/s")
print(f"D                            {D:.3e} nm^4/s")
print("C parts: " + ", ".join(f"{v:.6f}" for v in parts))
print(f"C total                      {sum(parts):.6f}")
print("EXAMPLE: results")
print(f"slope of W^2 against ln L    {slope:.6f} nm^2")
print(f"slope from sums, 100-1000 nm {measured:.6f} nm^2")
print(f"slope if arithmetic mean     {wrong:.6f} nm^2")
print(f"gain of W^2 per decade of L  {slope*np.log(10):.6f} nm^2")
for N in sizes:
    f = width_formula(N, n1, n2, D)
    print(f"L={N*a:.0f} nm: W^2 sum {w2[N]:.7f}, formula {f:.7f} nm^2")
    print(f"   W {np.sqrt(w2[N]):.4f} nm, W/d {np.sqrt(w2[N])/d:.3f}")
print("EXAMPLE: neglected effects")
print(f"pinning exponent x           {x_pin:.3f} (rough if > 2)")
print(f"threshold T, same stiffness  {T_rough:.0f} K")
for N in sizes:
    print(f"free energy vs mean height, first-order amplitude/kT, L={N*a:.0f} nm  {pin[N]:.2e}")
print(f"mean-square slope x, y       {slope2_x:.5f}, {slope2_y:.5f}")
print(f"mean-square slope, total     {slope2_x + slope2_y:.5f}")
print(f"relaxation, vapour only, 100 nm    {t_vapour:.2e} s")
print(f"relaxation, with diffusion, 100 nm {t_both:.2e} s")
print(f"wavelength of equal mobilities     {cross_mm:.2f} mm")
print("ALL CHECKS PASSED")
```

It prints:

```
TEST CASE n1=2, n2=0.5, D=1, N=8 (dimensionless)
W^2 from mode sum            0.39096
W^2 from simulation          0.399
W^2 Lyapunov, no diffusion   0.39096
W^2 Lyapunov, with diffusion 0.39096
mean cos(1.5 h): simulation 0.638, Gauss 0.644
EXAMPLE: hot Ag(110), inputs
temperature                  900 K
stiffness sigma1, sigma2     8.0, 2.0 eV/nm^2
cell side a                  1.0 nm
lattice constant (rough)     0.41 nm
vapour pressure (rough)      1e-07 Torr
surface diffusivity (rough)  1e-06 cm^2/s
pinning amplitude (chosen)   0.05 eV/nm^2
EXAMPLE: intermediate values
kB T                         0.07756 eV
layer spacing d              0.1450 nm
atomic volume                0.01723 nm^3
surface site density         8.413 nm^-2
vapour flux                  0.1127 nm^-2 s^-1
mobility M                   4.313e-04 nm^4/(eV s)
diffusion mobility S         3.220e+06 nm^6/(eV s)
n1, n2                       3.450e-03, 8.626e-04 nm^2/s
D                            3.345e-05 nm^4/s
C parts: 0.125633, -0.804719, 1.047198, 0.000007
C total                      0.368119
EXAMPLE: results
slope of W^2 against ln L    0.003086 nm^2
slope from sums, 100-1000 nm 0.003086 nm^2
slope if arithmetic mean     0.002469 nm^2
gain of W^2 per decade of L  0.007105 nm^2
L=10 nm: W^2 sum 0.0082577, formula 0.0082414 nm^2
   W 0.0909 nm, W/d 0.627
L=100 nm: W^2 sum 0.0153470, formula 0.0153468 nm^2
   W 0.1239 nm, W/d 0.855
L=1000 nm: W^2 sum 0.0224523, formula 0.0224523 nm^2
   W 0.1498 nm, W/d 1.034
EXAMPLE: neglected effects
pinning exponent x           2.899 (rough if > 2)
threshold T, same stiffness  621 K
free energy vs mean height, first-order amplitude/kT, L=10 nm  2.76e-02
free energy vs mean height, first-order amplitude/kT, L=100 nm  3.53e-03
free energy vs mean height, first-order amplitude/kT, L=1000 nm  4.46e-04
mean-square slope x, y       0.00683, 0.01145
mean-square slope, total     0.01828
relaxation, vapour only, 100 nm    2.94e+05 s
relaxation, with diffusion, 100 nm 9.97e-03 s
wavelength of equal mobilities     0.54 mm
ALL CHECKS PASSED
```
